**Parity and the late onset of strong absorption in bixbyite In2O3**

The program examines how a depth $D$ between even valence states at the top and a strongly coupled odd $T_u$ level moves strong absorption from the gap $E_g$ to about $E_g+D$. Its first part builds a rough tight-binding model on the bixbyite lattice and asserts that 27 of 72 valence states, all in $T_u$ triplets, couple to the conduction minimum at $\Gamma$. That model puts a bright $T_u$ triplet on top, so it supports the selection rule but not the level order, which the second part takes as an input. The second part diagonalizes a seven-band model in which $E_p$, $Q_1$ and $Q_2$ are momentum-coupling energies and $K=\hbar^2/2m$. It asserts the formulas for the forbidden and allowed strengths, the edge spectra within stated tolerances, and the loss of the weak tail when the even–odd valence coupling is removed. For $E_g=2.9$ eV and $D=0.8$ eV, absorption reaches $10^4$ cm$^{-1}$ at 3.86 eV with the even states on top and at 3.02 eV with the odd states on top. The last lines of output estimate effects left out of the spectrum, among them electron–hole attraction, band filling and vibrations.

## Check in Python

```python
"""
Result under test: in bixbyite In2O3 the conduction minimum is even (A_g), so
only odd T_u valence states absorb at Gamma. With even T_g states on top and
T_u states a depth D below, strong absorption starts near Eg + D, not Eg.

Part 1: tight binding (In s, O p) on the bixbyite lattice; rough parameters.
Part 2: seven-band k.p model (A_g, T_u triplet, T_g triplet) and its spectrum.
Symbols: K = hbar^2/2m (eV nm^2); EP, Q1, Q2 = momentum elements 2P^2/m (eV);
B_C, B_U, B_G = inverse masses from the free-electron term and all bands
outside the model;
x = photon energy minus an edge (eV); s = sum of inverse masses at an edge.
"""
import numpy as np
from scipy import constants as sc

# ---------- Part 1: symmetry and dipole strength on the real lattice ----------
A_LAT = 1.012                      # cubic lattice constant, nm (rough)
IN_B, IN_D = (0.25, 0.25, 0.25), (0.466, 0.0, 0.25)
OXY = (0.390, 0.155, 0.382)
E_S, V_SP, V_SIG, V_PI = 5.0, 1.5, 0.5, -0.1      # eV, rough choices
DECAY, CUT = 0.05, 0.45                          # nm

cyclic = np.roll(np.eye(3), 1, axis=0)
twofold = [((1, 1, 1), (0, 0, 0)), ((-1, -1, 1), (.5, 0, .5)),
           ((-1, 1, -1), (0, .5, .5)), ((1, -1, -1), (.5, .5, 0))]
operations = []
for signs, shift in twofold:
    for n in range(3):
        rot = np.diag(signs) @ np.linalg.matrix_power(cyclic, n)
        for inv in (1, -1):
            operations.append((inv * rot, inv * np.array(shift, float)))


def same_site(u, v):
    """True if u and v differ by a body-centred lattice vector."""
    e = u - v
    e = np.abs(e - np.round(e))
    return e.max() < 1e-6 or np.abs(e - 0.5).max() < 1e-6


def orbit(site):
    found = []
    for rot, shift in operations:
        new = (rot @ np.array(site) + shift) % 1.0
        if not any(same_site(new, old) for old in found):
            found.append(new)
    return found


indium = orbit(IN_B) + orbit(IN_D)
oxygen = orbit(OXY)
assert len(indium) == 16 and len(oxygen) == 24
sites = np.array(indium + oxygen)
n_in, n_at = len(indium), len(sites)
keep = [4 * i for i in range(n_in)]
keep += [4 * i + c for i in range(n_in, n_at) for c in (1, 2, 3)]
N_VAL = 3 * len(oxygen)
lattice = [(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1) for k in (-1, 0, 1)]
lattice += [(i, j, k) for i in (-.5, .5) for j in (-.5, .5) for k in (-.5, .5)]
lattice = np.array(lattice, float)


def tight_binding(frac):
    """Hamiltonian at Gamma and its k-derivatives (the latter without factor i)."""
    d = A_LAT * (frac[None, :, None] - frac[:, None, None] + lattice)
    dist = np.linalg.norm(d, axis=-1)
    near = (dist > 1e-6) & (dist < CUT)
    unit = d / np.where(near, dist, 1.0)[..., None]
    sp = V_SP * np.exp(-(dist - 0.218) / DECAY) * near
    pp = np.exp(-(dist - 0.28) / DECAY) * near
    hop = np.zeros(dist.shape + (4, 4))
    hop[..., 0, 1:] = sp[..., None] * unit
    hop[..., 1:, 0] = -sp[..., None] * unit
    hop[..., 1:, 1:] = pp[..., None, None] * (
        (V_SIG - V_PI) * unit[..., :, None] * unit[..., None, :]
        + V_PI * np.eye(3))
    pick = np.ix_(keep, keep)
    size = 4 * n_at
    ham = hop.sum(2).transpose(0, 2, 1, 3).reshape(size, size)[pick]
    ham[np.arange(n_in), np.arange(n_in)] += E_S
    grad = [np.einsum('ijt,ijtab->iajb', d[..., g], hop).reshape(size, size)[pick]
            for g in range(3)]
    return ham, grad


def dipole_shares(frac):
    ham, grad = tight_binding(frac)
    assert np.abs(ham - ham.T).max() < 1e-10
    energy, vec = np.linalg.eigh(ham)
    cond = vec[:, N_VAL]
    strength = sum((vec[:, :N_VAL].T @ g @ cond) ** 2 for g in grad)
    return ham, energy, vec, strength / strength.sum()


ham, energy, vec, share = dipole_shares(sites)
names = ['A_g', 'E_g', 'T_g', 'A_u', 'E_u', 'T_u']
projector = {name: np.zeros_like(ham) for name in names}
for rot, shift in operations:
    rep = np.zeros((4 * n_at, 4 * n_at))
    for i in range(n_at):
        new = rot @ sites[i] + shift
        j = next(j for j in range(n_at) if same_site(new, sites[j]))
        rep[4 * j, 4 * i] = 1.0
        rep[4 * j + 1:4 * j + 4, 4 * i + 1:4 * i + 4] = rot
    rep = rep[np.ix_(keep, keep)]
    assert np.abs(rep @ ham @ rep.T - ham).max() < 1e-8
    sign = round(np.linalg.det(rot))
    trace = round(np.trace(rot)) * sign
    factor = {'A': 1, 'E': 2 if trace != 0 else -1, 'T': 3 * trace}
    for name in names:
        parity = sign if name.endswith('u') else 1
        projector[name] += factor[name[0]] * parity * rep / len(operations)
assert np.abs(sum(projector.values()) - np.eye(len(ham))).max() < 1e-9
# multiplicity of T_u among pure oxygen p states, from the projector rank
tu_from_symmetry = round(np.trace(projector['T_u'][n_in:, n_in:]) / 3)
cond = vec[:, N_VAL]
assert cond @ projector['A_g'] @ cond > 1 - 1e-6

levels, top = [], N_VAL - 1
while top >= 0:
    low = top
    while low > 0 and energy[top] - energy[low - 1] < 1e-7:
        low -= 1
    block = vec[:, low:top + 1]
    weight = [np.trace(block.T @ projector[n] @ block) for n in names]
    levels.append((energy[N_VAL - 1] - energy[top], names[int(np.argmax(weight))],
                   top + 1 - low, share[low:top + 1].sum()))
    top = low - 1
tu_levels = sum(lev[1] == 'T_u' for lev in levels)
assert tu_levels == tu_from_symmetry == 9
assert sum(lev[3] for lev in levels if lev[1] != 'T_u') < 1e-12
bright = int((share > 1e-10).sum())
assert bright == 27
centroid = float((share * (energy[N_VAL - 1] - energy[:N_VAL])).sum())

RMS = 0.005                        # nm per axis, rough room-temperature size
rng = np.random.default_rng(4)
moved = sites + rng.normal(0.0, RMS / A_LAT, sites.shape)
share_moved = dipole_shares(moved)[3]
bright_moved = int((share_moved > 1e-10).sum())
assert bright_moved > 60           # without the symmetry the dark states light up

print("PART 1: bixbyite tight binding, rough parameters")
print(f"lattice constant {A_LAT:.3f} nm; In, O per cell: {n_in}, {len(oxygen)}")
print(f"In s level, V_sp, V_sigma, V_pi: {E_S}, {V_SP}, {V_SIG}, {V_PI} eV")
print(f"gap of this model at Gamma: {energy[N_VAL] - energy[N_VAL - 1]:.2f} eV")
print(f"T_u triplets among O p states: {tu_levels}")
print(f"bright valence states: {bright} of {N_VAL}")
print("depth (eV), symmetry, degeneracy, share of dipole strength:")
for depth, name, deg, part in levels[:8]:
    print(f"  {depth:.3f}  {name}  {deg}  {part:.4f}")
strong = next(lev for lev in levels if lev[3] > 0.1)
print(f"first level with share above 0.1: depth {strong[0]:.2f} eV")
print(f"mean depth of dipole strength: {centroid:.2f} eV")
print(f"bright states after {RMS} nm random shifts: {bright_moved}")
n_top = levels[0][2]
print(f"share of top {n_top} state(s) after shifts: {share_moved[-n_top:].sum():.5f}")

# ---------- Part 2: seven-band spectrum ----------
K = sc.hbar ** 2 / (2 * sc.m_e) / sc.e * 1e18
HBARC = sc.hbar * sc.c / sc.e * 1e9                 # eV nm
PREF = np.pi * sc.e / sc.epsilon_0 * 1e9            # pi e^2/eps0, eV nm
EG, D, EP, Q1, Q2 = 2.9, 0.8, 4.0, 0.4, 0.2         # eV
B_C, B_U, B_G, INDEX = 4.0, 1.0, 1.0, 2.0
SIGMA = 0.01                                        # numerical broadening, eV
REMOTE = np.diag([B_C] + 3 * [-B_U] + 3 * [-B_G])


def linear_terms(q1, q2):
    """k-linear matrices; order: A_g, three T_u, three T_g."""
    mats = np.zeros((3, 7, 7))
    for a in range(3):
        b, c = (a + 1) % 3, (a + 2) % 3
        mats[a, 0, 1 + a] = np.sqrt(K * EP)
        mats[b, 4 + a, 1 + c] = np.sqrt(K * q1)
        mats[c, 4 + a, 1 + b] = np.sqrt(K * q2)
    return mats + mats.transpose(0, 2, 1)


def solve(kvec, e_odd, e_even, q1=Q1, q2=Q2):
    """Band energies and polarization-averaged |dH/dk|^2 to the conduction band."""
    lin = linear_terms(q1, q2)
    k2 = (kvec ** 2).sum(1)
    h = (np.diag([EG] + 3 * [e_odd] + 3 * [e_even])
         + K * k2[:, None, None] * REMOTE + np.einsum('ng,gab->nab', kvec, lin))
    e, u = np.linalg.eigh(h)
    strength = np.zeros((len(kvec), 6))
    for g in range(3):
        dh = lin[g] + 2 * K * kvec[:, g, None, None] * REMOTE
        row = np.einsum('na,nab->nb', u[:, :, 6], dh)
        strength += np.einsum('nb,nbv->nv', row, u[:, :, :6]) ** 2 / 3
    return e, strength


node, wt = np.polynomial.legendre.leggauss(6)
node, wt = (node + 1) / 2, wt / 2
dk = 0.004
radius = dk * np.arange(1, 901)
R, CT, PH = np.meshgrid(radius, node, node * np.pi / 2, indexing='ij')
ST = np.sqrt(1 - CT ** 2)
mesh = np.stack([R * ST * np.cos(PH), R * ST * np.sin(PH), R * CT], -1).reshape(-1, 3)
volume = (8 * dk * R ** 2 * wt[None, :, None] * wt[None, None, :]
          * np.pi / 2).ravel()


def make_spectrum(e_odd, e_even, q1=Q1, q2=Q2):
    e, strength = solve(mesh, e_odd, e_even, q1, q2)
    assert e[:, 5].max() < 1e-9 and e[:, 6].min() > EG - 1e-9   # gap is at Gamma
    trans = (e[:, 6:7] - e[:, :6]).ravel()
    load = (2 * volume[:, None] * strength / (2 * np.pi) ** 3).ravel()

    def eps2(photon):
        delta = np.exp(-0.5 * ((trans - photon) / SIGMA) ** 2)
        delta /= SIGMA * np.sqrt(2 * np.pi)
        return PREF / photon ** 2 * (load @ delta)
    return eps2


def alpha(eps2, photon):
    return photon * eps2(photon) / (HBARC * INDEX) * 1e7        # cm^-1


real = make_spectrum(-D, 0.0)          # even states on top
swapped = make_spectrum(0.0, -D)       # control: odd states on top
unmixed = make_spectrum(-D, 0.0, 0.0, 0.0)

# forbidden strength, quadratic in k, against diagonalization at small k
r1 = np.sqrt(Q1) / D + np.sqrt(Q2) / (EG + D)
r2 = np.sqrt(Q2) / D + np.sqrt(Q1) / (EG + D)
r_sum = (r1 ** 2 + r2 ** 2) / 3
k_small = 0.02
for direction in ([1, 0, 0], [1, 1, 1], [0.3, 0.5, 0.9]):
    kv = k_small * np.array([direction]) / np.linalg.norm(direction)
    _, st = solve(kv, -D, 0.0)
    assert abs(st[0, 3:].sum() / (K ** 2 * EP * k_small ** 2 * r_sum) - 1) < 5e-3
    assert abs(st[0, :3].sum() / (K * EP) - 1) < 5e-3


def joint_dos(x, s):
    return np.sqrt(x) / (2 * np.pi ** 2 * (K * s) ** 1.5)


# edge laws against the full spectrum; the formulas use direction-averaged masses
# and parabolic bands, and at x0 they agree with the spectrum within 2 per cent
inv_mc = B_C + EP / (EG + D)
mix = (Q1 + Q2) / (3 * D)
s_even = inv_mc + B_G - mix
x0 = 0.06
weak_formula = (PREF / (EG + x0) ** 2 * joint_dos(x0, s_even)
                * K * EP * r_sum * x0 / s_even)
weak_ratio = real(EG + x0) / weak_formula
assert abs(weak_ratio - 1) < 0.15
s_tr = B_C + EP / EG + B_U - mix
s_lo = s_tr + EP / EG
strong_formula = (PREF / (EG + x0) ** 2 * K * EP
                  * (2 * joint_dos(x0, s_tr) + joint_dos(x0, s_lo)) / 3)
strong_ratio = swapped(EG + x0) / strong_formula
assert abs(strong_ratio - 1) < 0.10


def edge_power(eps2):
    lo, hi = EG + x0, EG + 2 * x0
    return np.log(eps2(hi) * hi ** 2 / (eps2(lo) * lo ** 2)) / np.log(2)


power_real, power_swapped = edge_power(real), edge_power(swapped)
assert abs(power_real - 1.5) < 0.12 and abs(power_swapped - 0.5) < 0.12
assert unmixed(EG + 0.6) < 1e-6 * real(EG + 0.6)     # no mixing, no weak tail

grid = EG + np.arange(0.04, 1.301, 0.02)
a_real = np.array([alpha(real, p) for p in grid])
a_swap = np.array([alpha(swapped, p) for p in grid])
LIMIT = 1e4
on_real = np.interp(LIMIT, a_real, grid)
on_swap = np.interp(LIMIT, a_swap, grid)
assert abs(on_real - on_swap - D) < 0.15
jump = alpha(real, EG + D + 0.2) / alpha(real, EG + D - 0.1)
assert jump > 5
window = (grid > EG + D + 0.09) & (grid < EG + D + 0.51)
slope, const = np.polyfit(grid[window], (a_real[window] * grid[window]) ** 2, 1)
tauc = -const / slope
assert abs(tauc - EG - D) < 0.15

print("PART 2: seven-band model, rough In2O3 regime")
print(f"Eg, D, Ep, Q1, Q2: {EG}, {D}, {EP}, {Q1}, {Q2} eV; index {INDEX}")
print(f"remote inverse masses c, u, g: {B_C}, {B_U}, {B_G}")
print(f"electron mass: {1 / inv_mc:.3f} m; K = {K:.5f} eV nm^2")
print(f"weak/strong strength per eV of K k^2: {r_sum:.3f} 1/eV")
print(f"spectrum/formula, even edge {weak_ratio:.3f}, odd edge {strong_ratio:.3f}")
print(f"edge powers, even top {power_real:.2f}, odd top {power_swapped:.2f}")
print("photon (eV), alpha even top, alpha odd top (cm^-1):")
for x in (0.1, 0.4, 0.7, 0.9, 1.0, 1.2):
    p = EG + x
    print(f"  {p:.1f}  {alpha(real, p):.3g}  {alpha(swapped, p):.3g}")
print(f"alpha = 1e4 cm^-1 at {on_real:.2f} eV (even top)")
print(f"alpha = 1e4 cm^-1 at {on_swap:.2f} eV (odd top)")
print(f"shift of strong onset: {on_real - on_swap:.2f} eV")
print(f"alpha ratio, 0.2 eV above to 0.1 eV below Eg+D: {jump:.1f}")
print(f"gap extrapolated from (alpha E)^2: {tauc:.2f} eV")
FILM = 200.0
for p in (EG + 0.6, EG + 1.0):
    lost = 1 - np.exp(-alpha(real, p) * FILM * 1e-7)
    print(f"absorbed in one pass of {FILM:.0f} nm at {p:.1f} eV: {100 * lost:.2f} %")

# ---------- sizes of neglected effects ----------
print("NEGLECTED EFFECTS, rough sizes")
EPS_STATIC = 9.0
s_odd = inv_mc + B_U + mix
rydberg = sc.value('Rydberg constant times hc in eV') / s_odd / EPS_STATIC ** 2
z = np.pi * np.sqrt(rydberg / 0.2)
print(f"exciton binding (static constant {EPS_STATIC:.0f}): {1e3 * rydberg:.0f} meV")
print(f"Coulomb enhancement (static screening) 0.2 eV above Eg+D: {z * np.exp(z) / np.sinh(z):.2f}")
for dens in (1e18, 1e20):
    kf2 = (3 * np.pi ** 2 * dens * 1e-21) ** (2 / 3)
    print(f"band-filling shift at {dens:.0e} cm^-3: {K * s_even * kf2:.3f} eV")
W = 0.05
print(f"vibrational mixing {W} eV: relative strength {(W / D) ** 2:.4f}")
print(f"  equals k-mixing at x = {(W / D) ** 2 * s_even / r_sum:.3f} eV")
q_ph = INDEX * (EG + 0.1) / HBARC
print(f"(photon/electron wavevector)^2 at x=0.1 eV: {q_ph**2 * K * s_even / 0.1:.1e}")
masses = []
for direction in ([1, 0, 0], [1, 1, 0], [1, 1, 1]):
    kv = 0.05 * np.array([direction]) / np.linalg.norm(direction)
    masses += list(K * 0.05 ** 2 / -solve(kv, -D, 0.0)[0][0, 3:6])
print(f"top hole masses by direction: {min(masses):.2f} to {max(masses):.2f} m")
FIELD = 0.1
print(f"field {FIELD} MV/cm smears edge by "
      f"{1e3 * ((FIELD * 0.1) ** 2 * K * s_even) ** (1 / 3):.0f} meV")
print("finished without a failed check")
```

Printed output:

```
PART 1: bixbyite tight binding, rough parameters
lattice constant 1.012 nm; In, O per cell: 16, 24
In s level, V_sp, V_sigma, V_pi: 5.0, 1.5, 0.5, -0.1 eV
gap of this model at Gamma: 4.19 eV
T_u triplets among O p states: 9
bright valence states: 27 of 72
depth (eV), symmetry, degeneracy, share of dipole strength:
  0.000  T_u  3  0.3955
  0.015  T_g  3  0.0000
  0.115  T_u  3  0.0035
  0.145  T_g  3  0.0000
  0.171  A_g  1  0.0000
  0.190  E_g  2  0.0000
  0.243  T_u  3  0.5478
  0.263  T_g  3  0.0000
first level with share above 0.1: depth 0.00 eV
mean depth of dipole strength: 0.19 eV
bright states after 0.005 nm random shifts: 72
share of top 3 state(s) after shifts: 0.19878
PART 2: seven-band model, rough In2O3 regime
Eg, D, Ep, Q1, Q2: 2.9, 0.8, 4.0, 0.4, 0.2 eV; index 2.0
remote inverse masses c, u, g: 4.0, 1.0, 1.0
electron mass: 0.197 m; K = 0.03810 eV nm^2
weak/strong strength per eV of K k^2: 0.455 1/eV
spectrum/formula, even edge 1.015, odd edge 0.985
edge powers, even top 1.42, odd top 0.49
photon (eV), alpha even top, alpha odd top (cm^-1):
  3.0  85.3  9.3e+03
  3.3  506  1.61e+04
  3.6  926  1.88e+04
  3.8  8.31e+03  1.97e+04
  3.9  1.09e+04  2.01e+04
  4.1  1.4e+04  2.06e+04
alpha = 1e4 cm^-1 at 3.86 eV (even top)
alpha = 1e4 cm^-1 at 3.02 eV (odd top)
shift of strong onset: 0.84 eV
alpha ratio, 0.2 eV above to 0.1 eV below Eg+D: 11.8
gap extrapolated from (alpha E)^2: 3.66 eV
absorbed in one pass of 200 nm at 3.5 eV: 1.57 %
absorbed in one pass of 200 nm at 3.9 eV: 19.65 %
NEGLECTED EFFECTS, rough sizes
exciton binding (static constant 9): 27 meV
Coulomb enhancement (static screening) 0.2 eV above Eg+D: 2.55
band-filling shift at 1e+18 cm^-3: 0.021 eV
band-filling shift at 1e+20 cm^-3: 0.458 eV
vibrational mixing 0.05 eV: relative strength 0.0039
  equals k-mixing at x = 0.050 eV
(photon/electron wavevector)^2 at x=0.1 eV: 2.1e-03
top hole masses by direction: 1.00 to 2.00 m
field 0.1 MV/cm smears edge by 28 meV
finished without a failed check
```
